# Safeguarded Newton Solution for Voltage Division in an Interlayer Diode

## A case that needs no iteration

A metal is separated from an n-type semiconductor by an insulating interlayer of thickness $d$ and permittivity $\varepsilon_i$. A bias $V$ is applied, positive on the metal. Part of it appears across the interlayer and the rest changes the band bending in the semiconductor. We want this division.

Electron energies are divided by the elementary charge $q$ and written in volts, measured upward from the Fermi level of the semiconductor bulk. Let $\psi$ be the upward bending of the bands at the semiconductor surface and $V_n$ the distance from Fermi level to conduction band in the bulk. The surface conduction band lies at $V_n+\psi$. With electron affinity $\chi$, the vacuum level there is $V_n+\psi+\chi$. A positive bias lowers electron energies in the metal, so its Fermi level is at $-V$ and its vacuum level at $\phi_m-V$, where $\phi_m$ is the work function. The interlayer drop is the difference of the two vacuum levels:

$$\Delta=\phi_m-V-(V_n+\psi+\chi)=U_0-V-\psi,\qquad U_0=\phi_m-\chi-V_n .$$

If $\Delta>0$, electrons have the higher energy on the metal side. The electric potential is then lower there, and the field $\Delta/d$ points towards the metal. Gauss's law for a box enclosing the semiconductor and its interface gives, per unit area,

$$C_i\Delta=Q_{sc}+Q_{it},\qquad C_i=\varepsilon_i/d, \tag{1}$$

with $Q_{sc}$ the semiconductor charge and $Q_{it}$ the charge in interface states. There is no fixed charge in the interlayer.

Suppose first that $Q_{sc}$ is negligible. Let the interface states have uniform density $D$ per unit area and energy, and be neutral when filled up to $\phi_0$ above the valence band. If they are filled to the semiconductor Fermi level, the filling height is $x_s=E_g-V_n-\psi$, where $E_g$ is the gap. At low temperature, with $x_s$ inside the gap, the missing electrons give

$$Q_{it}=qD(\phi_0-x_s)=qD(\psi-\psi_0),\qquad \psi_0=E_g-V_n-\phi_0 .$$

Put $a=qD/C_i$. Equation (1) becomes $U_0-V-\psi=a(\psi-\psi_0)$, so

$$\psi=\frac{U_0-V+a\psi_0}{1+a}. \tag{2}$$

The interface acts as a capacitive divider: a fraction $1/(1+a)$ of a bias change reaches the semiconductor. The root is unique because raising $\psi$ lowers the charge that the interlayer can support and raises the charge present. This property survives when the charges are nonlinear.

## The two nonlinear charges

**Semiconductor.** Let $x$ be the depth, $N$ the density of fully ionised donors, $v_t=k_BT/q$ and $u=\psi/v_t$. Boltzmann electrons have density $Ne^{-u}$, and holes are neglected. Since $\psi$ is minus the electric potential, Poisson's equation reads

$$\psi''=\frac{qN}{\varepsilon_s}\left(1-e^{-\psi/v_t}\right).$$

Multiply by $\psi'$ and integrate from the bulk, where $\psi=\psi'=0$:

$$\tfrac12(\psi')^2=\frac{qN}{\varepsilon_s}\left[\psi+v_t(e^{-\psi/v_t}-1)\right].$$

Integrating the charge density over depth gives $Q_{sc}=-\varepsilon_s\psi'(0)$. Upward bending decays into the bulk, so $\psi'(0)<0$ and $Q_{sc}>0$; downward bending reverses both signs. Hence, with $\psi$ now the surface value,

$$Q_{sc}=\operatorname{sign}(u)\sqrt{2q\varepsilon_sNv_t\,g(u)},\qquad g(u)=u+e^{-u}-1. \tag{3}$$

Differentiating $Q_{sc}^2$ gives $2Q_{sc}\,dQ_{sc}/d\psi=2q\varepsilon_sN(1-e^{-u})$, or

$$C_{sc}=\frac{dQ_{sc}}{d\psi}=\frac{q\varepsilon_sN(1-e^{-u})}{Q_{sc}}>0, \tag{4}$$

because numerator and denominator have the same sign. Near flat band $g\simeq u^2/2$, and $C_{sc}\to\sqrt{q\varepsilon_sN/v_t}$.

**Interface states.** At finite temperature the filled height $x$ is replaced by the Fermi function integrated over the gap. Its antiderivative in $E$ is $-v_t\ln(1+e^{(x-E)/v_t})$, so

$$S(x)=\int_0^{E_g}\frac{dE}{1+e^{(E-x)/v_t}}=v_t\ln\frac{1+e^{x/v_t}}{1+e^{(x-E_g)/v_t}} .$$

Some states may exchange electrons mainly with the metal, whose Fermi level is lower by $V$. Let a fixed fraction $w$ follow the metal and the rest the semiconductor:

$$Q_{it}=qD\left[\phi_0-(1-w)S(x_s)-wS(x_s-V)\right]. \tag{5}$$

The derivative $S'(x)$ is the Fermi occupation at the valence edge minus that at the conduction edge, which lies between 0 and 1. Since $dx_s/d\psi=-1$, $Q_{it}$ rises with $\psi$: lifting the levels empties them. The two groups contribute

$$C_s=(1-w)qD\,S'(x_s),\qquad C_m=w\,qD\,S'(x_s-V).$$

## Existence, uniqueness and an error bound

Divide (1) by $C_i$ and collect terms:

$$F(\psi)=\psi+\frac{Q_{sc}(\psi)+Q_{it}(\psi,V)}{C_i}-(U_0-V)=0. \tag{6}$$

Assume that both charges are continuous and non-decreasing in $\psi$. For $b>a$ their increments are not negative, so

$$F(b)-F(a)\ge b-a. \tag{7}$$

Two different roots would make the left side zero and the right side positive, so there is at most one. For existence, let $F_0=F(0)$. If $F_0<0$, inequality (7) gives $F(-F_0)\ge F_0+(-F_0)=0$, and continuity supplies a root in $[0,-F_0]$. If $F_0>0$, the same argument gives $F(-F_0)\le0$ and a root in $[-F_0,0]$. One evaluation therefore brackets the root $\psi_*$.

Applying (7) to $\psi$ and $\psi_*$ gives an error certificate:

$$|\psi-\psi_*|\le|F(\psi)|. \tag{8}$$

The residual, in volts, bounds the absolute error in band bending, also in volts. If evaluating $F$ carries an error of at most $\delta$, the bound becomes $|F|+\delta$.

The direction of the monotonic variation is essential. Suppose that a made-up extra charge contributes $-0.3\tanh[(\psi-0.5)/0.05]$ volts to $F$, and that the bias puts a root at 0.5 V. This charge is monotonic, but it falls with slope $-0.3/0.05=-6$ at that root. In the diode computed below, the other terms have slope about 1.5 there. The total slope is negative, so $F$ is positive just left of 0.5 V and negative just right of it. Far enough to either side the rising terms win and restore the opposite signs, which makes at least three roots. If the width 0.05 is replaced by 0.5, the slope of the extra term is never below $-0.6$. The total slope is then at least 0.4, and the root is unique. In general, a slope $F'\ge m>0$ preserves uniqueness and changes the bound (8) to $|F|/m$.

The fixed fraction $w$ matters for the same reason. If $w$ depended on $\psi$, differentiating (5) would add

$$qD\,[S(x_s)-S(x_s-V)]\,\frac{dw}{d\psi}.$$

In reverse bias $V<0$ the bracket is not positive. A fraction rising with $\psi$ then contributes a falling charge, and the proof no longer applies without checking the total slope.

## The iteration and its cost

Newton's step is $\psi-F/F'$, with

$$F'=1+\frac{C_{sc}+C_s+C_m}{C_i}\ge1 .$$

The safeguarded iteration is as follows.

1. Bracket the root between 0 and $-F_0$, and start at the right-hand end.
2. Evaluate $F$ and $F'$. Stop if $|F|\le\epsilon$.
3. Replace the right end of the bracket by $\psi$ if $F>0$, and the left end if $F<0$.
4. Take the Newton step if it lands inside the bracket and the latest evaluation at least halved $|F|$. Otherwise take the midpoint. The first step has no earlier $|F|$ to satisfy.

To prove that this ends in exact arithmetic, let the charges be continuously differentiable, let $\ell$ be the initial bracket width and $L$ the maximum of $F'$ on it. Then $|F|\le L\ell$ throughout the bracket. Let $K\ge1$ be the smallest integer with $2^K\ge L\ell/\epsilon$.

Each midpoint becomes an end of the next bracket, and Newton points shrink the bracket further. The $B$th midpoint therefore lies within $2^{-B}\ell$ of the root, where $|F|\le 2^{-B}L\ell$. At $B=K$ this is no larger than $\epsilon$, so there are at most $K$ bisections.

Now consider $m$ successive Newton steps. Every step after the first required a halving of $|F|$. At the point from which the last one departs, $|F|\le2^{-(m-1)}L\ell$, yet $|F|>\epsilon$ because the iteration has not stopped. Hence $m-1<K$, or $m\le K$. Bisections separate the runs, and a $K$th bisection ends the iteration, so at most $K$ such runs can occur. Not counting the evaluation of $F_0$ in step 1, the number of evaluations is at most

$$1+K+K^2. \tag{9}$$

Near the root convergence is much faster. Let $e_k=\psi_k-\psi_*$. If $F$ is three times continuously differentiable, expansion about $\psi_k$ gives

$$0=F(\psi_*)=F(\psi_k)-e_kF'(\psi_k)+\tfrac12e_k^2F''+O(e_k^3).$$

Divide by $F'$ and use $e_{k+1}=e_k-F/F'$:

$$e_{k+1}=\frac{F''}{2F'}e_k^2+O(e_k^3). \tag{10}$$

Progress can be slow in strong accumulation. There $\psi<0$ and the exponential dominates, so $F\simeq-Ae^{-\psi/2v_t}$ with $A>0$, and $F'\simeq Ae^{-\psi/2v_t}/2v_t$. The Newton correction $-F/F'$ is $2v_t$, and each step reduces $|F|$ by a factor $e$. This passes the halving test, but the number of steps grows in proportion to the distance travelled. This behaviour belongs to the Boltzmann model. For $\psi<-V_n$ the Fermi level at the surface lies inside the conduction band, (3) overstates the charge, and Fermi–Dirac statistics are needed for a physical result.

One rounding error needs care. Near flat band, direct evaluation of $g=u+(e^{-u}-1)$ subtracts nearly equal numbers. For $|u|<10^{-3}$ one can use $u^2(1/2-u/6+u^2/24)$. The first omitted term of $g$ is $-u^5/120$, which is at most about $2\times10^{-11}$ of $g$.

## A silicon diode with a thin oxide

The following rough values lie in the regime of a metal on n-type silicon with a thin oxide: $T=300$ K, $N=10^{17}$ cm$^{-3}$, $d=2.0$ nm, $\phi_m=4.80$ V, $\chi=4.05$ V, $E_g=1.12$ V, $\phi_0=0.37$ V and $D=5\times10^{12}$ cm$^{-2}$ eV$^{-1}$. The relative permittivities are 11.7 for the semiconductor and 3.9 for the interlayer.

With an effective density of conduction states $N_c=2.8\times10^{19}$ cm$^{-3}$, $V_n=v_t\ln(N_c/N)=0.1457$ V. This gives $U_0=4.80-4.05-0.1457=0.6043$ V, $C_i=1.727$ µF/cm² and $a=0.4640$.

Here $\psi_0=1.12-0.1457-0.37=0.6043$ V, equal to $U_0$: the chosen work function aligns the metal Fermi level with the neutral level. At zero bias, divider (2) would give $\psi=0.6043$ V and no interlayer drop. The semiconductor charge lowers this value.

For $w=0$ and $V=0$, $F_0=-(0.6043+0.4640\times0.6043)=-0.8847$ V. Starting at 0.8847 V, with $\epsilon=10^{-12}$ V, the iteration gives

| Evaluation | $\psi$ (V) | $F$ (V) |
|---|---|---|
| 1 | 0.8846819998 | $5.08\times10^{-1}$ |
| 2 | 0.5476578079 | $-6.74\times10^{-3}$ |
| 3 | 0.5520422778 | $-6.70\times10^{-7}$ |
| 4 | 0.5520427137 | $-6.55\times10^{-15}$ |

All three steps are Newton steps. The extra digits show numerical convergence, not physical accuracy. At evaluation 2 the error is $-4.38\times10^{-3}$ V, smaller in magnitude than the residual, as (8) requires.

The next error follows from (10). At the root $F'=1.5367$, of which $1.5367-1-0.4640=0.0727$ is $C_{sc}/C_i$. In depletion $e^{-u}$ is negligible, so $Q_{sc}\propto\sqrt{\psi-v_t}$ and

$$F''\simeq-\frac{0.0727}{2(0.5520-0.0259)}=-0.069\ \mathrm{V^{-1}}.$$

The predicted error is $[-0.069/(2\times1.5367)](4.38\times10^{-3})^2=-4.3\times10^{-7}$ V. The table gives $-4.4\times10^{-7}$ V.

The worst-case bound (9) is far looser. For $u\ge0$, $(1-e^{-u})^2\le2g(u)$: both sides vanish at zero, and their derivatives are $2(1-e^{-u})e^{-u}$ and $2(1-e^{-u})$. Thus $C_{sc}$ does not exceed its flat-band value, which is $0.464C_i$ here, and $L\le1+0.464+0.464\simeq1.93$. With $\ell=0.885$ V this gives $K=41$ and a bound of 1723 evaluations, against four used.

## How the bias divides

Differentiate (6) along its root. The metal-held states depend on $V$ as well as $\psi$, with the same derivative $C_m$:

$$\left(1+\frac{C_{sc}+C_s+C_m}{C_i}\right)d\psi+\left(1+\frac{C_m}{C_i}\right)dV=0.$$

The division factor is therefore

$$n=-\frac{dV}{d\psi}=1+\frac{C_{sc}+C_s}{C_i+C_m}. \tag{11}$$

It equals the current ideality factor if the current varies as $e^{-\psi/v_t}$ and the interlayer transmission does not depend on bias. Solving (6) for the two limiting fillings, with all other parameters fixed, gives the table below. Its reverse-bias entries are an idealisation, for reasons given in the last section.

| $V$ (V) | $\psi$, $w=0$ (V) | $n$, $w=0$ | $\psi$, $w=1$ (V) | $n$, $w=1$ |
|---|---|---|---|---|
| −0.50 | 0.879 | 1.51 | 1.032 | 1.04 |
| −0.25 | 0.715 | 1.53 | 0.791 | 1.04 |
| 0.00 | 0.552 | 1.54 | 0.552 | 1.05 |
| 0.20 | 0.422 | 1.55 | 0.363 | 1.06 |
| 0.40 | 0.294 | 1.57 | 0.176 | 1.09 |

At zero bias the two Fermi levels coincide, so $w$ has no effect on $\psi$. Between 0 and 0.4 V the bending falls by 0.258 V for $w=0$, which is 65% of the bias, and by 0.376 V for $w=1$, which is 94%. States tied to the semiconductor must change their charge as the bands move, and the interlayer field must change with it. States tied to the metal enter the denominator of (11) instead. At zero bias they give $n=1+0.0727/1.464=1.05$.

## A discrete level defeats plain Newton

Replace the continuum by $N_t=5\times10^{12}$ cm$^{-2}$ donor-like states at $E_t=0.50$ V above the valence band, neutral when filled. For $w=0$,

$$Q_{it}=\frac{qN_t}{1+e^{(x_s-E_t)/v_t}} .$$

This also rises with $\psi$, so the root remains unique. Its contribution to $F$ is a step of height $qN_t/C_i=0.464$ V, a few $v_t$ wide, centred at $\psi=E_g-V_n-E_t=0.474$ V.

Take $V=-0.20$ V, so that $U_0-V=0.8043$ V. Starting there, 200 plain Newton steps end in an alternation between 0.7024 and 0.2817 V. The mechanism can be followed by hand. At 0.7024 V the level is almost empty and (3) gives $Q_{sc}/C_i=0.087$ V. Thus $F=0.702+0.087+0.464-0.804=0.449$ V, while $F'=1.067$. The step of $-0.421$ V crosses the entire charge step. At 0.2817 V the level is almost full, $F=-0.469$ V and $F'=1.115$, and the step of $+0.421$ V leads back. Neither tangent sees the steep part of $F$ that contains the root.

The safeguarded sequence is 0.8043, 0.2787, 0.5415, 0.4101, 0.4758, 0.4792 V, and so on. After the first Newton step come three bisections, which place the iterate on the steep part. Newton's method then finishes at 0.4793 V, after eight evaluations in all.

## Errors of the model

The error in $\psi$ is set by the data, not by the iteration. For $w=0$, an uncertainty of 0.1 V in $\phi_m$ shifts $\psi$ at zero bias by about $0.1/1.54=0.065$ V. Fixed interlayer charge, which real oxides contain, acts similarly. A sheet of $10^{12}$ elementary charges per cm² at the semiconductor interface would change $F$ by $0.464/5=0.093$ V and $\psi$ by about 0.06 V. The chosen $D$ is also high for silicon: a well-annealed thermal oxide has roughly $10^{10}$ to $10^{11}$ cm$^{-2}$ eV$^{-1}$. In the limit $D\to0$, (11) reduces to $1+C_{sc}/C_i$, about 1.07 at zero bias and 1.14 at 0.4 V.

The remaining estimates use $w=0$. At $V=-0.5$ V the interlayer field is 1.1 MV/cm, against a breakdown field of roughly 10 MV/cm for good oxide. The peak semiconductor field is 0.16 MV/cm, below the rough breakdown scale of 0.5 MV/cm at this doping. The image-force formula for a metal directly on the semiconductor, $\sqrt{q\mathcal E/4\pi\varepsilon_s}$ with $\mathcal E$ this peak field, gives 45 mV. That exceeds $v_t$, so it could matter for a current calculation, although the interlayer alters the formula.

Tunnelling through a square barrier, with a rough mass of 0.4 electron masses and a height of 3.2 eV, has a transmission $e^{-2\kappa d}$ of about $10^{-10}$, where $\kappa$ is the decay constant of the wave function. So weak a leak supports the assumption of a flat electron Fermi level.

Holes are a more delicate matter in reverse bias. Bulk generation at $qn_iW/2\tau$, with rough values $n_i=10^{10}$ cm$^{-3}$ and lifetime $\tau=10$ µs and the computed depletion width $W=105$ nm, supplies at most $8\times10^{-10}$ A/cm². This is an upper estimate, because only the part of $W$ where both carrier densities lie below $n_i$ generates at the full rate; integrating the recombination-centre rate over the band profile gives $1$ to $3\times10^{-10}$ A/cm². For a hole barrier of 4.6 eV, a surface density near $2\times10^{15}$ cm$^{-3}$ would carry the upper value to the metal, and its charge is about 0.04% of $Q_{sc}$. Generation through the interface states is not included. At this $D$ it can exceed the bulk term; with capture coefficients of $10^{-9}$ to $10^{-7}$ cm³/s the balance gives roughly $7\times10^{14}$ to $4\times10^{15}$ holes per cm³. However strong the generation, the holes cannot exceed equilibrium with the semiconductor Fermi level. For $w=0$ at $-0.5$ V that ceiling is a few $10^{17}$ cm$^{-3}$; it adds 4 to 7% to $Q_{sc}$ and lowers $\psi$ by 2 to 5 mV. For $w=1$ at $-0.5$ V, where the computed bending lifts the valence edge above the semiconductor Fermi level, the same ceiling would lower $\psi$ from 1.03 V to about 0.96–0.97 V, so that entry holds only while tunnelling drains the holes.

The filling of the states is affected sooner. At $-0.5$ V and $w=0$, the model fills them only to 0.095 eV above the valence band at the surface. So few holes cannot keep them that empty. If the states exchange charge only with the semiconductor and capture electrons and holes equally well, a steady-state estimate with this hole density gives $\psi$ between 0.93 and 0.95 V, for a valence density of states between $1$ and $3\times10^{19}$ cm$^{-3}$, instead of 0.88 V; a few times fewer holes raise it to about 0.96 V. The $w=0$ results in reverse bias therefore describe the limit of filling to the electron Fermi level, not a prediction for a real diode.

Temperature also shifts the result. At 400 K, with $N_c\propto T^{3/2}$ and the gap and other parameters held fixed, the zero-bias bending falls from 0.55 to 0.49 V.
